**Polyhedral quadrature rules and random rotation for a nonlocal pseudopotential**

The program examines rules with points \(\mathbf x_i\) and weights \(w_i\) through their defects \(A_l=\sum_{ij}w_iw_jP_l(\mathbf x_i\cdot\mathbf x_j)\), which vanish when degree \(l\) is integrated exactly. It asserts that the tetrahedron, octahedron and icosahedron are exact through \(L=2,3,5\) and fail at the next degree, using exact Legendre sums, explicit spherical harmonics and monomials. For a p-channel integrand \(f\) with wave function \(\exp(\kappa\,\mathbf d\cdot\mathbf r)\), it asserts that the mean over uniform rotations equals the exact energy, 0.528261 hartree, for five rules, one of them with a negative weight. It also asserts that the variance equals \(\sum_{l\ge1}F_lA_l\), where \(F_l\) is the sphere average of the squared degree-\(l\) part of \(f\). The rms errors of the three solids are 0.245, 0.076 and 0.003 hartree, and samples of 20000 random rotations agree with the exact energy within the asserted five standard errors. Two faulty procedures are shown to be biased: uniformly drawn Euler angles, and a tetrahedron pinned to the electron direction \(\mathbf u\), which is off by −0.029 hartree. A last assertion compares the bias of \(\exp(-\tau Q)\), where \(Q\) is the rotated tetrahedral estimate and \(\tau\) the time step, with its leading-order formula.

## Numerical verification

```python
"""Spherical quadrature for nonlocal pseudopotentials in quantum Monte Carlo.

Result under test: equal-weight rules on the vertices of the tetrahedron,
octahedron and icosahedron integrate spherical harmonics exactly through
degree L = 2, 3, 5 and no further; a uniformly random rotation makes any rule
with weights summing to 1 unbiased, with variance sum_l F_l A_l.

Symbols: x_i, w_i  points and weights of a rule
         A_l = sum_ij w_i w_j P_l(x_i.x_j)   defect of the rule at degree l
         F_l = sum_m |f_lm|^2 / (4 pi)       power of the integrand at degree l
         u = electron direction, d = direction of growth of the wave function
         Psi = exp(kappa d.r), v1 = p-channel potential at radius r
Hartree atomic units.
"""
import math
import numpy as np
import sympy as sp
from scipy.special import eval_legendre, lpmv
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(12345)

# ---------------------------------------------------------------- the rules
golden = (1 + math.sqrt(5)) / 2
tetra = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / math.sqrt(3)
octa = np.vstack([np.eye(3), -np.eye(3)])
ico = np.array([np.roll([0, s, t * golden], k)
                for k in range(3) for s in (1, -1) for t in (1, -1)])
ico = ico / np.linalg.norm(ico, axis=1)[:, None]
solids = {"tetrahedron": (tetra, 2), "octahedron": (octa, 3), "icosahedron": (ico, 5)}
rules = {name: (p, np.full(len(p), 1 / len(p))) for name, (p, _) in solids.items()}
rules["one point"] = (np.array([[0.0, 0.0, 1.0]]), np.array([1.0]))
rules["lopsided"] = (np.array([[0, 0, 1.0], [1.0, 0, 0], [0, 0.6, 0.8]]),
                     np.array([0.7, 0.5, -0.2]))

# ------------------------------------- dense product grid for sphere averages
z_nodes, z_weights = np.polynomial.legendre.leggauss(16)
phi = 2 * np.pi * np.arange(32) / 32
Z, PHI = np.meshgrid(z_nodes, phi, indexing="ij")
S = np.sqrt(1 - Z**2)
grid = np.stack([S * np.cos(PHI), S * np.sin(PHI), Z], axis=-1).reshape(-1, 3)
grid_w = np.repeat(z_weights / 2, 32) / 32


def defect_from_harmonics(points, weights, l):
    """A_l from explicit sums of Y_lm over the points."""
    angle = np.arctan2(points[:, 1], points[:, 0])
    total = 0.0
    for m in range(l + 1):
        norm = math.sqrt((2 * l + 1) / (4 * math.pi)
                         * math.factorial(l - m) / math.factorial(l + m))
        y = norm * lpmv(m, l, points[:, 2]) * np.exp(1j * m * angle)
        total += (1 if m == 0 else 2) * abs(np.sum(weights * y))**2
    return 4 * math.pi / (2 * l + 1) * total


def defect_from_cosines(points, weights, l):
    """A_l from Legendre polynomials of the mutual cosines."""
    return weights @ eval_legendre(l, points @ points.T) @ weights


def double_factorial(n):
    return math.prod(range(n, 0, -2))


def monomial_error(points, degree):
    """Largest error of the equal-weight rule over monomials of one degree."""
    worst = 0.0
    for a in range(degree + 1):
        for b in range(degree + 1 - a):
            c = degree - a - b
            exact = 0.0
            if a % 2 == b % 2 == c % 2 == 0:
                exact = (double_factorial(a - 1) * double_factorial(b - 1)
                         * double_factorial(c - 1) / double_factorial(degree + 1))
            value = np.mean(points[:, 0]**a * points[:, 1]**b * points[:, 2]**c)
            worst = max(worst, abs(value - exact))
    return worst


# -------------------------------------------- exactness and its sharp limit
root5 = sp.sqrt(5)
shells = {"tetrahedron": [(sp.Integer(1), 1), (-sp.Rational(1, 3), 3)],
          "octahedron": [(sp.Integer(1), 1), (sp.Integer(0), 4), (sp.Integer(-1), 1)],
          "icosahedron": [(sp.Integer(1), 1), (1 / root5, 5), (-1 / root5, 5),
                          (sp.Integer(-1), 1)]}
u = np.array([0.0, 0.0, 1.0])
d = np.array([0.8, 0.0, 0.6])
tilt = Rotation.from_quat(rng.normal(size=4)).as_matrix()

print("Defects A_l (dimensionless), exact values for l = 1..8")
for name, (points, L) in solids.items():
    exact_defects = []
    for l in range(1, 9):
        value = sp.simplify(sum(n * sp.legendre(l, c) for c, n in shells[name])
                            / len(points))
        exact_defects.append(value)
        direct = defect_from_harmonics(points @ tilt.T, rules[name][1], l)
        assert abs(direct - float(value)) < 1e-12
    assert all(v == 0 for v in exact_defects[:L]) and exact_defects[L] > 0
    print(f"  {name}: " + ", ".join(str(v) for v in exact_defects))

print("Largest monomial error in a tilted orientation (dimensionless)")
for name, (points, L) in solids.items():
    turned = points @ tilt.T
    inside = max(monomial_error(turned, k) for k in range(L + 1))
    outside = monomial_error(turned, L + 1)
    assert inside < 1e-13 and outside > 1e-3
    print(f"  {name}: degree <= {L}: {inside:.0e}; degree {L + 1}: {outside:.4f}")

print("p-channel test, Psi = (n.d)^p: error of average of (n.u)(n.d)^p")
for name, (points, L) in solids.items():
    turned = points @ tilt.T
    errors = []
    for p in (L - 1, L):
        reference = grid_w @ ((grid @ u) * (grid @ d)**p)
        errors.append(abs(np.mean((turned @ u) * (turned @ d)**p) - reference))
    assert errors[0] < 1e-13 and errors[1] > 1e-5
    print(f"  {name}: p = {L - 1}: {errors[0]:.0e}; p = {L}: {errors[1]:.5f}")

# ------------------------------------------- worked pseudopotential integral
kappa, r, v1 = 2.0, 1.0, 1.0
x = kappa * r
cos_ud = u @ d


def integrand(n):
    return 3 * v1 * (n @ u) * np.exp(x * (n @ d - cos_ud))


bessel1 = (x * math.cosh(x) - math.sinh(x)) / x**2
exact_energy = 3 * v1 * bessel1 * cos_ud * math.exp(-x * cos_ud)
f_grid = integrand(grid)
assert abs(grid_w @ f_grid - exact_energy) < 1e-12
print(f"kappa = {kappa} 1/bohr, r = {r} bohr, v1 = {v1} hartree, u.d = {cos_ud:.1f}")
print(f"i_1(kappa r) = {bessel1:.6f}")
print(f"Exact nonlocal energy = {exact_energy:.6f} hartree")

l_max = 14
grid_cos = grid @ grid.T
weighted_f = grid_w * f_grid
power = np.array([(2 * l + 1) * (weighted_f @ eval_legendre(l, grid_cos) @ weighted_f)
                  for l in range(l_max + 1)])
assert abs(power.sum() - grid_w @ f_grid**2) < 1e-10
print("Power F_l (hartree^2), l = 1..7: " + ", ".join(f"{v:.2e}" for v in power[1:8]))

# Rotation-group average: uniform in alpha, gamma and in cos(beta).
n_az = 28
azimuth = 2 * np.pi * np.arange(n_az) / n_az
b_nodes, b_weights = np.polynomial.legendre.leggauss(14)


def euler_set(beta, beta_weights):
    a, b, g = np.meshgrid(azimuth, beta, azimuth, indexing="ij")
    angles = np.stack([a.ravel(), b.ravel(), g.ravel()], axis=1)
    weight = np.broadcast_to(beta_weights[None, :, None], a.shape).ravel() / n_az**2
    return Rotation.from_euler("ZYZ", angles).as_matrix(), weight


def rotated_values(points, weights, rotations):
    return integrand(np.einsum("nij,pj->npi", rotations, points)) @ weights


haar, haar_w = euler_set(np.arccos(b_nodes), b_weights / 2)
flat, flat_w = euler_set(np.pi * (b_nodes + 1) / 2, b_weights / 2)
n_samples = 20000
random_rotations = Rotation.from_quat(rng.normal(size=(n_samples, 4))).as_matrix()

print("Fixed orientation, group mean, rms error, predicted rms (hartree)")
sample_lines, variance = [], {}
for name, (points, weights) in rules.items():
    fixed = integrand(points) @ weights
    values = rotated_values(points, weights, haar)
    mean = haar_w @ values
    variance[name] = haar_w @ (values - exact_energy)**2
    predicted = sum(power[l] * defect_from_cosines(points, weights, l)
                    for l in range(1, l_max + 1))
    assert abs(mean - exact_energy) < 1e-10
    assert abs(variance[name] / predicted - 1) < 1e-5
    print(f"  {name}: {fixed:.6f}, {mean:.6f}, "
          f"{math.sqrt(variance[name]):.6f}, {math.sqrt(predicted):.6f}")
    sample = rotated_values(points, weights, random_rotations)
    error_bar = sample.std(ddof=1) / math.sqrt(n_samples)
    assert abs(sample.mean() - exact_energy) < 5 * error_bar
    assert abs(sample.std() / math.sqrt(predicted) - 1) < 0.05
    sample_lines.append(f"  {name}: {sample.mean():.6f} +- {error_bar:.6f}")
print(f"Monte Carlo mean and standard error, {n_samples} rotations (hartree)")
print("\n".join(sample_lines))

# ----------------------------------------------- procedures that are biased
print("Bias when all Euler angles are drawn uniformly (hartree)")
for name in ("tetrahedron", "lopsided"):
    bias = flat_w @ rotated_values(*rules[name], flat) - exact_energy
    if name == "lopsided":
        assert abs(bias) > 1e-3
    print(f"  {name}: {bias:.6f}")

ring = 2 * np.pi * np.arange(3) / 3
pinned = np.vstack([u, np.stack([math.sqrt(8) / 3 * np.cos(ring),
                                 math.sqrt(8) / 3 * np.sin(ring),
                                 np.full(3, -1 / 3)], axis=1)])
assert np.allclose(pinned @ pinned.T, tetra @ tetra.T)
spin_angles = 2 * np.pi * np.arange(64) / 64
spins = Rotation.from_rotvec(np.outer(spin_angles, u)).as_matrix()
pinned_bias = rotated_values(pinned, np.full(4, 0.25), spins).mean() - exact_energy
assert abs(pinned_bias) > 1e-3
print(f"Bias, tetrahedron pinned to u and spun about u = {pinned_bias:.6f} hartree")

tau = 0.01
tetra_values = rotated_values(*rules["tetrahedron"], haar)
excess = haar_w @ np.exp(-tau * tetra_values) - math.exp(-tau * exact_energy)
leading = 0.5 * tau**2 * variance["tetrahedron"] * math.exp(-tau * exact_energy)
assert excess > 0 and abs(excess / leading - 1) < 0.02
print(f"Tetrahedron, tau = {tau} 1/hartree: mean exp(-tau Q) - exp(-tau I)")
print(f"  direct = {excess:.4e}, leading order = {leading:.4e} (dimensionless)")

print("tests ok")
```

Output:

```
Defects A_l (dimensionless), exact values for l = 1..8
  tetrahedron: 0, 0, 5/9, 7/27, 0, 32/81, 91/243, 11/243
  octahedron: 0, 0, 0, 7/12, 0, 1/8, 0, 33/64
  icosahedron: 0, 0, 0, 0, 0, 11/25, 0, 0
Largest monomial error in a tilted orientation (dimensionless)
  tetrahedron: degree <= 2: 2e-16; degree 3: 0.1682
  octahedron: degree <= 3: 2e-16; degree 4: 0.0759
  icosahedron: degree <= 5: 2e-16; degree 6: 0.0158
p-channel test, Psi = (n.d)^p: error of average of (n.u)(n.d)^p
  tetrahedron: p = 1: 3e-16; p = 2: 0.09896
  octahedron: p = 2: 2e-17; p = 3: 0.02069
  icosahedron: p = 4: 2e-17; p = 5: 0.01820
kappa = 2.0 1/bohr, r = 1.0 bohr, v1 = 1.0 hartree, u.d = 0.6
i_1(kappa r) = 0.974383
Exact nonlocal energy = 0.528261 hartree
Power F_l (hartree^2), l = 1..7: 9.93e-01, 5.36e-01, 1.03e-01, 9.97e-03, 5.69e-04, 2.14e-05, 5.67e-07
Fixed orientation, group mean, rms error, predicted rms (hartree)
  tetrahedron: 0.570105, 0.528261, 0.245131, 0.245131
  octahedron: 0.454641, 0.528261, 0.076276, 0.076276
  icosahedron: 0.531050, 0.528261, 0.003066, 0.003066
  one point: 3.000000, 0.528261, 1.281646, 1.281646
  lopsided: 1.722419, 0.528261, 0.925299, 0.925299
Monte Carlo mean and standard error, 20000 rotations (hartree)
  tetrahedron: 0.528365 +- 0.001741
  octahedron: 0.527320 +- 0.000536
  icosahedron: 0.528246 +- 0.000022
  one point: 0.542059 +- 0.009130
  lopsided: 0.536358 +- 0.006531
Bias when all Euler angles are drawn uniformly (hartree)
  tetrahedron: 0.006817
  lopsided: 0.069605
Bias, tetrahedron pinned to u and spun about u = -0.028880 hartree
Tetrahedron, tau = 0.01 1/hartree: mean exp(-tau Q) - exp(-tau I)
  direct = 2.9875e-06, leading order = 2.9886e-06 (dimensionless)
tests ok
```
